**Critical smearing width for the 2k_F soft mode of a one-dimensional metal**

For a parabolic band with Fermi energy E_F, density of states N_F and smearing width σ ≪ E_F, the static Lindhard function obeys χ(2k_F) = (N_F/2) ln(C E_F/σ) with C = 4 exp(−⟨ln|x|⟩), the average being taken over the broadened delta function. A phonon of bare frequency ω0, coupling D and mass density ρ then has ω² = ω0² λ ln(σ/σ_c), with σ_c = C E_F exp(−1/λ) and λ = D²N_F/(2ρω0²), in the adiabatic, harmonic, mean-field treatment. The program asserts the constants C for Fermi–Dirac, Gaussian and Methfessel–Paxton smearing, the convolution identity, the σ² remainders, the digamma line shape, the mesh-error law and the half-filled-chain formula against quadrature or explicit sums of the definitions. It also asserts σ_c, the frequencies, the zero-width gap 16 E_F exp(−1/λ), the sign of the distortion energy at 0.8σ_c and 1.2σ_c, and the screened response χ/(1+Kχ) for a kernel K against plane-wave frozen-phonon diagonalisation. For E_F = 1 eV, ħω0 = 20 meV and λ = 0.170 the output gives σ_c = 12.83, 30.20 and 49.80 meV for the three schemes and a gap of 45.3 meV. The mode recovers only logarithmically, reaching 13.7 meV at a Fermi–Dirac width of 0.2 eV, and a mesh of spacing 0.051 1/Å that contains the points ±k_F overestimates χ by 27 % at the Fermi–Dirac σ_c.

## Program and output

```python
# 1D parabolic band (spin 2), smearing width s, occupation f(x), x=(eps-mu)/s, delta=-f'.
# chi(q) = 2 int dk/2pi (f_k-f_{k+q})/(eps_{k+q}-eps_k); N_F = 2/(pi hbar v_F).
# Under test, for s << E_F: chi(2kF) = (N_F/2) ln(C E_F/s), C = 4 exp(-<ln|x|>), and for a phonon
# u cos(qx) giving potential V cos(qx), V = D u, mass density rho = M/a, bare w0:
# w^2 = w0^2 lam ln(s/s_c), s_c = C E_F exp(-1/lam), lam = D^2 N_F/(2 rho w0^2).
# Reduced units: k_F = E_F = 1, eps = k^2, N_F = 1/pi, density 2/pi.
# FD = Fermi-Dirac, GA = Gaussian, MP = first-order Methfessel-Paxton.
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.special import erfc, expit, psi, zeta
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi, rp, gam = np.pi, np.sqrt(np.pi), np.euler_gamma
NF = 1/pi
ga = lambda x: np.exp(-x*x)/rp
occ = dict(FD=lambda x: expit(-x), GA=lambda x: erfc(x)/2, MP=lambda x: erfc(x)/2-x*ga(x)/2)
dlt = dict(FD=lambda x: expit(x)*expit(-x), GA=ga, MP=lambda x: (1.5-x*x)*ga(x))
phi = dict(FD=lambda x: -np.logaddexp(0, -x), GA=lambda x: x*erfc(x)/2-ga(x)/2,
           MP=lambda x: x*erfc(x)/2-ga(x)/4)
mlog = dict(FD=np.log(pi/2)-gam, GA=psi(.5)/2, MP=psi(.5)/2-.5)
m2 = dict(FD=pi**2/3, GA=.5, MP=0.)
C = {n: 4*np.exp(-mlog[n]) for n in occ}

def grid(top, s):
    h = min(s/6, .01)
    return (np.arange(int(top/h)+1)+.5)*h, h
def chi(q, s, mu, n):      # chi/N_F from the definition, p = k+q/2, midpoint rule
    p, h = grid(q/2+np.sqrt(mu+45*s), s)
    return h*np.sum((occ[n](((p-q/2)**2-mu)/s)-occ[n](((p+q/2)**2-mu)/s))/(p*q))
def mu_n(s, n):            # chemical potential at fixed density
    k, h = grid(np.sqrt(2+45*s), s)
    return brentq(lambda m: h*np.sum(occ[n]((k*k-m)/s))-1, .3, 1.7, xtol=1e-14)
def ham(k, q, V):          # plane waves k+jq, j=-3..3
    j = np.arange(7)
    H = np.zeros((len(k), 7, 7))
    H[:, j, j] = (k[:, None]+(j-3)*q)**2
    H[:, j[:-1], j[1:]] = V/2
    H[:, j[1:], j[:-1]] = V/2
    return H
def kmesh(q, nk):          # half of the reduced zone, weight includes spin and k -> -k
    return (np.arange(nk)+.5)*q/2/nk, q/(pi*nk)
def free(V, q, s, n):      # electronic free energy per length at fixed density
    k, w = kmesh(q, max(200, int(6/s)))
    e = np.linalg.eigvalsh(ham(k, q, V))
    m = brentq(lambda m: w*np.sum(occ[n]((e-m)/s))-2/pi, .3, 1.7, xtol=1e-14)
    return w*s*np.sum(phi[n]((e-m)/s))+m*2/pi
def chi_frozen(q, s, n):   # chi/N_F from the curvature, Richardson in V^2
    F0 = free(0., q, s, n)
    c = [-4*(free(V, q, s, n)-F0)/V**2/NF for V in (.1*s, .2*s)]
    return (4*c[0]-c[1])/3

xs, d = np.linspace(-3, 3, 13), 1e-5
for n in occ:
    assert np.allclose((phi[n](xs+d)-phi[n](xs-d))/(2*d), occ[n](xs), atol=1e-8)
    assert np.allclose((occ[n](xs-d)-occ[n](xs+d))/(2*d), dlt[n](xs), atol=1e-8)
    I = sum(2*quad(lambda x: dlt[n](x)*np.log(x), a, b, limit=200)[0] for a, b in ((0, 1), (1, 5), (5, 50)))
    assert abs(I-mlog[n]) < 1e-7
    I = sum(2*quad(lambda x: dlt[n](x)*x*x, a, b)[0] for a, b in ((0, 5), (5, 60)))
    assert abs(I-m2[n]) < 1e-7
    for q in (1.5, 2.):    # convolution identity, exact even at large width
        g = lambda E: dlt[n]((E-1)/.3)/.3*np.log(abs((q+2*np.sqrt(E))/(q-2*np.sqrt(E))))/q
        I = sum(quad(g, a, b, limit=300)[0] for a, b in ((0, q*q/4), (q*q/4, 2.5), (2.5, 14.5)))
        assert abs(I-chi(q, .3, 1., n)) < 1e-6
    for q in (.5, 1., 3.):  # sharp-filling limit away from 2kF
        assert abs(chi(q, 1e-3, 1., n)-np.log(abs((q+2)/(q-2)))/q) < 1e-4
    for s in (1e-3, 3e-3, 1e-2):
        assert abs(2*chi(2., s, mu_n(s, n), n)-np.log(C[n]/s)) < s*s
    s = .01
    assert abs((2*chi(2., s, 1., n)-np.log(C[n]/s))/s**2+3*m2[n]/16) < 2e-3
    assert abs((mu_n(s, n)-1)/s**2-m2[n]/4) < 2e-3
    for q in (1.7, 2.):    # fixed-N curvature equals the Lindhard sum
        assert abs(chi_frozen(q, .02, n)/chi(q, .02, mu_n(.02, n), n)-1) < 1e-5
for N in (1, 2, 3):        # Methfessel-Paxton constants from the Hermite definition
    dN = lambda x: sum((-1)**j*mp.hermite(2*j, x)/(mp.factorial(j)*4**j) for j in range(N+1))*mp.exp(-x*x)/mp.sqrt(mp.pi)
    I = 2*mp.quad(lambda x: dN(x)*mp.log(x), [0, 1, 3, 8])
    assert abs(float(I)-(psi(.5)-sum(1/j for j in range(1, N+1)))/2) < 1e-9
rem = -(pi**2/48+7*zeta(3)*pi**2/576)
assert abs((2*chi(2., .01, mu_n(.01, 'FD'), 'FD')-np.log(C['FD']/.01))/1e-4/rem-1) < 1e-2
shape = lambda nu: np.log(2*pi)+psi(.5+1j*nu/(2*pi)).real
for nu in (-20, -2, 0, 2, 20):
    s = .005; q = 2*np.sqrt(1+nu*s)
    assert abs(chi(q, s, 1., 'FD')-(np.log((1+q/2)**2/s)-shape(nu))/q) < 1e-4
def chi_coarse(M, s):      # grid of spacing 2kF/M containing +-kF, FD, mu = 1
    h = 2/M; p = h*np.arange(1, 3*M)
    return h*(1/(4*s)+np.sum((expit((1-(p-1)**2)/s)-expit((1-(p+1)**2)/s))/(2*p)))
for M in (80, 160):
    err = chi_coarse(M, .01)-chi(2., .01, 1., 'FD')
    assert abs(err*np.expm1(pi**2*.01*M/2)/2-1) < .05
k = 2*pi*(np.arange(20000)+.5)/20000; e = -2*np.cos(k)   # half-filled chain, t = 1
tb = 2*np.mean((expit(-e/.01)-expit(e/.01))/(-2*e))
assert abs(tb*pi/np.log(8*np.exp(gam)/(pi*.01))-1) < 1e-4

# ---- worked example ----
EF, Mu, a, hw0, D, kap = 1.0, 50., 2.5, 20., 2.0, .03
kF = np.sqrt(2*sc.m_e*EF*sc.e)/sc.hbar*1e-10
NFr = kF/(pi*EF)
Mw2 = Mu*sc.u*(hw0*1e-3*sc.e/sc.hbar)**2*1e-20/sc.e
lam = D*D*NFr/(2*Mw2/a)
Ry = sc.physical_constants['Rydberg constant times hc in eV'][0]
print(f"inputs: E_F {EF} eV, free mass, M {Mu} u, a {a} A, hw0 {hw0} meV, D {D} eV/A")
print(f"k_F {kF:.4f} 1/A, 2k_F {2*kF:.4f} 1/A, hbar v_F {2*EF/kF:.4f} eV A")
print(f"N_F {NFr:.5f} 1/(eV A), electrons per site {2*kF*a/pi:.4f}")
print(f"M w0^2 {Mw2:.4f} eV/A^2, rho w0^2 {Mw2/a:.4f} eV/A^3")
print(f"lambda {lam:.5f}, 1/lambda {1/lam:.4f}, exp(-1/lambda) {np.exp(-1/lam):.5e}")
print(f"FD fixed-density remainder coefficient of (s/E_F)^2: {rem:.4f}")
V0 = 16*np.exp(-1/lam)
elastic = lambda V: NF*V*V/(8*lam)
scr = {}
for n in occ:
    s0 = scr[n] = C[n]*np.exp(-1/lam)
    sf = brentq(lambda s: 1-2*lam*chi_frozen(2., s, n), .7*s0, 1.4*s0, rtol=1e-8)
    assert abs(sf/s0-1) < 1e-3
    def peak(s):
        m = mu_n(s, n)
        return minimize_scalar(lambda q: -chi(q, s, m, n), bounds=(2-3*s, 2+3*s),
                               method='bounded', options=dict(xatol=1e-8))
    sm = brentq(lambda s: 1+2*lam*peak(s).fun, .7*s0, 1.4*s0, rtol=1e-8)
    qm = peak(sm).x
    assert 0 < sm/sf-1 < 5e-3 and qm < 2
    Vs = np.linspace(.075, 1.5, 20)*V0
    dF = lambda s: np.array([free(V, 2., s, n)+elastic(V) for V in Vs])-free(0., 2., s, n)
    assert dF(1.2*s0).min() > 0 and dF(.8*s0).min() < 0
    print(f"{n}: <ln|x|> {mlog[n]:.5f}, C {C[n]:.4f}, s_c/Delta0 {C[n]/8:.4f}")
    print(f"{n}: s_c formula {s0*EF*1e3:.3f} meV = {s0*EF/Ry:.6f} Ry, frozen phonon {sf*EF*1e3:.3f} meV")
    print(f"{n}: s_c at best q {sm*EF*1e3:.3f} meV, best q - 2k_F {(qm-2)*kF:.6f} 1/A")
print(f"FD s_c/k_B {scr['FD']*EF*sc.e/sc.k:.1f} K")
k, w = kmesh(2., 2000)     # zero width: lowest band exactly filled
Vm = minimize_scalar(lambda V: w*np.linalg.eigvalsh(ham(k, 2., V))[:, 0].sum()+elastic(V),
                     bounds=(.3*V0, 2*V0), method='bounded', options=dict(xatol=1e-9)).x
ez = np.linalg.eigvalsh(ham(np.array([1.]), 2., Vm))[0]
assert abs((ez[1]-ez[0])/V0-1) < 1e-2
print(f"zero-width gap: formula {V0*EF*1e3:.2f} meV, minimised {(ez[1]-ez[0])*EF*1e3:.2f} meV")
print(f"zero-width displacement amplitude {Vm*EF/D:.5f} A")
fmt = lambda r: f"{hw0*np.sqrt(abs(r)):.2f}"+("i" if r < 0 else "")
for n in occ:
    for s in (.01, .04, .1, .2):
        r1, r2 = lam*np.log(s/scr[n]), 1-2*lam*chi_frozen(2., s, n)
        assert abs(r1-r2) < lam*s*s+1e-6
        print(f"{n} s {s*EF:.2f} eV: w^2/w0^2 {r1:+.4f}, hw {fmt(r1)} meV, frozen {fmt(r2)} meV")
nu1 = brentq(lambda v: shape(v)-shape(0)-1, 0, 50)
print(f"FD: log falls by 1 at nu {nu1:.3f}")
for s in (scr['FD'], .1):
    print(f"FD s {s*EF*1e3:.2f} meV: that is |q-2k_F| about {nu1*s*kF:.4f} 1/A")
def chi_scf(s):            # self-consistent screened response / N_F, kernel K = 2 kap/N_F
    K, V, m = 2*kap/NF, .05*s, mu_n(s, 'FD')
    k, w = kmesh(2., int(6/s))
    def solve(W):
        e, v = np.linalg.eigh(ham(k, 2., W))
        dn = 2*w*np.sum(occ['FD']((e-m)/s)*np.sum(v[:, :-1, :]*v[:, 1:, :], axis=1))
        return dn, w*s*np.sum(phi['FD']((e-m)/s))
    W = brentq(lambda W: W-V-K*solve(W)[0], .1*V, V, xtol=1e-15, rtol=1e-12)
    dn, Om = solve(W)
    return -4*(Om-solve(0.)[1]-K*dn*dn/4)/V**2/NF
c0 = chi(2., .05, mu_n(.05, 'FD'), 'FD')
assert abs(chi_scf(.05)*(1+2*kap*c0)/c0-1) < 2e-4
sK = C['FD']*np.exp(-1/(lam-kap))
rK = 1-2*lam*chi_scf(sK)
assert abs(rK) < 2e-4
print(f"kappa {kap}: lambda-kappa {lam-kap:.5f}, FD s_c {sK*EF*1e3:.3f} meV, SCF w^2/w0^2 there {rK:.1e}")
for s in (scr['FD'], .1):
    for M in (20, 50, 100):
        rel = chi_coarse(M, s)/chi(2., s, 1., 'FD')-1
        print(f"FD s {s*EF*1e3:.2f} meV, dk {2*kF/M:.4f} 1/A: b {pi**2*s*M/2:.2f}, chi error {100*rel:.3g} %")
print(f"half-filled chain, s = 0.01 t: chi a t {tb:.5f}, formula {np.log(8*np.exp(gam)/(pi*.01))/pi:.5f}")
print("all good")
```

It prints:

```
inputs: E_F 1.0 eV, free mass, M 50.0 u, a 2.5 A, hw0 20.0 meV, D 2.0 eV/A
k_F 0.5123 1/A, 2k_F 1.0246 1/A, hbar v_F 3.9038 eV A
N_F 0.16308 1/(eV A), electrons per site 0.8154
M w0^2 4.7845 eV/A^2, rho w0^2 1.9138 eV/A^3
lambda 0.17042, 1/lambda 5.8678, exp(-1/lambda) 2.82897e-03
FD fixed-density remainder coefficient of (s/E_F)^2: -0.3498
FD: <ln|x|> -0.12563, C 4.5355, s_c/Delta0 0.5669
FD: s_c formula 12.831 meV = 0.000943 Ry, frozen phonon 12.830 meV
FD: s_c at best q 12.841 meV, best q - 2k_F -0.000414 1/A
GA: <ln|x|> -0.98176, C 10.6765, s_c/Delta0 1.3346
GA: s_c formula 30.204 meV = 0.002220 Ry, frozen phonon 30.202 meV
GA: s_c at best q 30.235 meV, best q - 2k_F -0.000512 1/A
MP: <ln|x|> -1.48176, C 17.6026, s_c/Delta0 2.2003
MP: s_c formula 49.797 meV = 0.003660 Ry, frozen phonon 49.797 meV
MP: s_c at best q 49.889 meV, best q - 2k_F -0.000778 1/A
FD s_c/k_B 148.9 K
zero-width gap: formula 45.26 meV, minimised 45.25 meV
zero-width displacement amplitude 0.02262 A
FD s 0.01 eV: w^2/w0^2 -0.0425, hw 4.12i meV, frozen 4.12i meV
FD s 0.04 eV: w^2/w0^2 +0.1938, hw 8.80 meV, frozen 8.81 meV
FD s 0.10 eV: w^2/w0^2 +0.3499, hw 11.83 meV, frozen 11.84 meV
FD s 0.20 eV: w^2/w0^2 +0.4681, hw 13.68 meV, frozen 13.73 meV
GA s 0.01 eV: w^2/w0^2 -0.1884, hw 8.68i meV, frozen 8.68i meV
GA s 0.04 eV: w^2/w0^2 +0.0479, hw 4.38 meV, frozen 4.38 meV
GA s 0.10 eV: w^2/w0^2 +0.2040, hw 9.03 meV, frozen 9.04 meV
GA s 0.20 eV: w^2/w0^2 +0.3222, hw 11.35 meV, frozen 11.36 meV
MP s 0.01 eV: w^2/w0^2 -0.2736, hw 10.46i meV, frozen 10.46i meV
MP s 0.04 eV: w^2/w0^2 -0.0373, hw 3.86i meV, frozen 3.86i meV
MP s 0.10 eV: w^2/w0^2 +0.1188, hw 6.89 meV, frozen 6.89 meV
MP s 0.20 eV: w^2/w0^2 +0.2369, hw 9.74 meV, frozen 9.74 meV
FD: log falls by 1 at nu 2.894
FD s 12.83 meV: that is |q-2k_F| about 0.0190 1/A
FD s 100.00 meV: that is |q-2k_F| about 0.1483 1/A
kappa 0.03: lambda-kappa 0.14042, FD s_c 3.663 meV, SCF w^2/w0^2 there 3.2e-06
FD s 12.83 meV, dk 0.0512 1/A: b 1.27, chi error 27.3 %
FD s 12.83 meV, dk 0.0205 1/A: b 3.17, chi error 3 %
FD s 12.83 meV, dk 0.0102 1/A: b 6.33, chi error 0.121 %
FD s 100.00 meV, dk 0.0512 1/A: b 9.87, chi error 0.00492 %
FD s 100.00 meV, dk 0.0205 1/A: b 24.67, chi error -4.16e-10 %
FD s 100.00 meV, dk 0.0102 1/A: b 49.35, chi error 6.66e-14 %
half-filled chain, s = 0.01 t: chi a t 1.94713, formula 1.94713
all good
```
